# Quantum capacitance–voltage fitting and singular-value diagnosis of nonidentifiable parameters

## Definitions and conventions

A metal gate lies on an insulating stack over uniformly doped n-type (100) silicon. The stack is described by its equivalent oxide thickness \(t\), the thickness of SiO\(_2\), of permittivity \(\epsilon_{ox}\), with the same capacitance per area. The silicon has permittivity \(\epsilon_s\) and donor density \(N\), fully ionized. The gate carries charge \(Q\) per area, positive when electrons accumulate, and \(C=\partial Q/\partial V_G\).

The depth \(x\) runs from the interface into the silicon and \(q>0\) is the elementary charge. The potential \(\phi(x)\) is measured so that the electron band edge is \(-q\phi\) and the Fermi energy is zero. Deep in the silicon \(\phi=\phi_b(N)\), fixed by neutrality. The surface potential is \(S=\phi(0)-\phi_b\).

The flat-band voltage \(V_{FB}\) is the work-function difference between gate and silicon, including the shift from any fixed interface charge. If such charge is present, \(Q\) stands for the sum of gate and fixed charge; the fixed part is constant, so \(C\) is unaffected. Adding the potential drops gives

\[
V_G=G(Q;t,N,V_{FB})=V_{FB}+S(Q;N)+\frac{Qt}{\epsilon_{ox}} .
\]

Leakage, gate depletion, minority carriers and the response of interface traps are left out. With \(U=kT/q\), the fit uses the dimensionless parameters

\[
\theta=\left(\ln\frac{t}{1\,\mathrm{nm}},\ \ln\frac{N}{N_{ref}},\ \frac{V_{FB}}{U}\right).
\]

## The first naive step: reading the oxide from the largest capacitance

Differentiating \(G\) with respect to \(Q\) at fixed parameters gives

\[
\frac1C=\frac{t}{\epsilon_{ox}}+S_Q,\qquad S_Q=\frac{\partial S}{\partial Q}.
\]

Equating the accumulation capacitance with \(\epsilon_{ox}/t\) drops \(S_Q\). The thickness so inferred is \(\epsilon_{ox}/C=t+\epsilon_{ox}S_Q\).

The worked example has \(t=1\) nm, \(N=2.7\times10^{18}\) cm\(^{-3}\), \(V_{FB}=0.10\) V and \(T=300\) K. The oxide capacitance is 3.453 µF/cm², but the capacitance at \(V_G=1.30\) V is 2.554 µF/cm². The apparent thickness is \(3.453/2.554=1.352\) nm, which is 35% above the true one. The semiconductor term therefore cannot be dropped. Here it is calculated with quantized electron motion normal to the interface.

## A semiconductor table that does not contain the oxide

In the Hartree effective-mass model, each valley group has subbands obeying

\[
-\frac{\hbar^2}{2m_z}\psi_i''-q\phi\,\psi_i=E_i\psi_i,\qquad \psi_i(0)=0 .
\]

The condition at \(x=0\) is a hard wall. Motion along the interface has density of states \(g m_d/(\pi\hbar^2)\), with \(g\) valleys, in-plane mass \(m_d\) and spin included. Integrating it over the Fermi function above \(E_i\) gives the sheet density

\[
n_i=\frac{g m_d kT}{\pi\hbar^2}\ln\!\left(1+e^{-E_i/kT}\right),
\qquad n(x)=\sum_i n_i\psi_i^2 .
\]

Poisson's equation closes the loop:

\[
\epsilon_s\phi''=-q(N-n),\qquad \epsilon_s\phi'(0)=-Q .
\]

One valley pair has \(m_z=0.916\) and \(m_d=0.190\); the other four valleys have \(m_z=0.190\) and \(m_d=\sqrt{0.916\times0.190}\), in electron masses.

A direct fit would solve these equations again for every trial \(t\), \(N\), \(V_{FB}\) and every voltage. If \(Q\) is prescribed instead of \(V_G\), neither \(t\) nor \(V_{FB}\) enters. The scheme is then:

1. For five values of \(\ln N\), solve for \(S\) at a sequence of charges from depletion to accumulation.
2. Interpolate \(S\) smoothly in \(Q\) and \(\ln N\).
3. For trial parameters, solve \(G(Q)=V_G\) by Newton's method, with slope \(G_Q=1/C\).
4. Evaluate \(C\) and its parameter derivatives from the interpolant.

The reference \(\phi_b\) needs care. A finite box must end somewhere, and a zero-slope condition on \(\psi_i\) at the far end raises the electron density there. In the example the potential at that end lies 10.8 mV below the bulk value. The bulk value is instead found from the three-dimensional neutrality condition

\[
N=N_c\frac{2}{\sqrt\pi}\int_0^\infty\frac{\sqrt u\,du}{1+e^{\,u-\phi_b/U}},
\]

where \(N_c\) is the effective density of states of the six valleys. It gives \(-58.99\) mV; the middle of the box gives \(-59.04\) mV.

The hard wall also changes the meaning of flat band. Electrons are excluded from the interface, so a dipole remains at zero gate charge: \(S(0;N)=21.8\) mV. Zero charge thus occurs at \(V_G=0.122\) V, not at \(V_{FB}=0.100\) V.

As a check on the table, capacitances were also computed by solving the equations with the gate voltage imposed and differencing the charge. The largest relative difference is 0.0016%. This check shares its grid with the table, so it tests the interpolation and not the discretization. Halving the grid spacing changes the capacitance at the highest voltage by 0.06%. For a second-order scheme the remaining error is about \(4/3\) of this, 0.08%, or roughly 1 pm in \(\epsilon_{ox}/C\). It cancels in the synthetic fits below, where data and table use the same grid. On measured data it would be as large as the statistical uncertainty of \(t\), and a finer grid would be needed.

## Derivatives at fixed voltage

The fit compares capacitances at fixed \(V_G\), whereas the table is held at fixed \(Q\). Let \(G_\theta\) be a parameter derivative at fixed \(Q\). Differentiating \(G(Q(V_G,\theta);\theta)=V_G\) at fixed voltage gives

\[
G_Q\frac{\partial Q}{\partial\theta}+G_\theta=0
\quad\Longrightarrow\quad
\frac{\partial Q}{\partial\theta}=-C\,G_\theta .
\]

Since \(C=\partial Q/\partial V_G\), and derivatives with respect to \(V_G\) and \(\theta\) commute,

\[
\frac{\partial C}{\partial\theta}
=-\frac{\partial}{\partial V_G}(CG_\theta)
=-C\frac{\partial}{\partial Q}(CG_\theta).
\]

The last step uses \(\partial/\partial V_G=C\,\partial/\partial Q\). Division by \(C\) yields

\[
\boxed{\frac{\partial\ln C}{\partial\theta}=-\frac{\partial}{\partial Q}(CG_\theta)} .
\]

For the three parameters, \(G_\theta\) is respectively \(Qt/\epsilon_{ox}\), \(S_N\equiv\partial S/\partial\ln N\), and \(U\). Also, \(1/C=t/\epsilon_{ox}+S_Q\) implies \(C_Q=-C^2S_{QQ}\), so every column follows from derivatives of the same table. Central differences of the complete voltage-inversion model agree with the formula to \(5\times10^{-10}\).

The formula also says when a parameter change cannot be seen. For a direction \(v\) in parameter space, the first-order change of \(\ln C\) vanishes throughout a connected voltage window if and only if

\[
C\sum_\theta v_\theta G_\theta=a
\]

with \(a\) constant. The charge then changes by \(-a\) at every voltage. Capacitance is the slope of the charge curve and does not record its origin. An independent measurement of \(Q\) itself would remove this freedom, except when \(a=0\).

## The second naive step: trusting a good fit

Suppose the relative noise in each capacitance is independent and Gaussian with standard deviation \(\sigma\ll1\). The residuals are

\[
r_j=\frac{\ln C_{model}(V_j)-\ln C_{data}(V_j)}{\sigma}.
\]

Near the true parameters \(r=J\delta-\xi\), where \(J=\sigma^{-1}\partial\ln C/\partial\theta\), \(\delta\) is the parameter displacement and \(\xi\) has unit covariance. A small \(|r|^2\) shows that the curve is reproduced. It does not show that \(\delta\) is small.

Write \(J=W\Sigma V^T\), with singular values \(s_k\) and right singular vectors \(v_k\), the columns of \(V\). Minimizing \(|J\delta-\xi|^2\) gives \(J^TJ\delta=J^T\xi\). Substitution of the decomposition gives

\[
\delta=V\Sigma^{-1}W^T\xi,\qquad
\mathrm{cov}(\delta)=V\Sigma^{-2}V^T=(J^TJ)^{-1}.
\]

The standard deviation along \(v_k\) is \(1/s_k\), and that of parameter \(i\) is

\[
\sigma_i=\left[\sum_k (V_{ik}/s_k)^2\right]^{1/2}.
\]

Singular values depend on the parameter units. Here one unit means a factor \(e\) in \(t\) or \(N\), or 25.9 mV in \(V_{FB}\). When \(1/s_k\) approaches one, the linear estimate can no longer be trusted. It then signals that the direction is poorly determined, but it is not a confidence interval.

The comparisons below use 26 voltages per window and \(\sigma=0.2\%\); the widths of the windows differ.

## Depletion: two numbers for three parameters

The depletion law can be derived without abandoning the quantum model. Define the normal momentum flux of the electrons,

\[
P(x)=\sum_i n_i\left[\frac{\hbar^2}{2m_z}(\psi_i')^2+(E_i+q\phi)\psi_i^2\right].
\]

On differentiation, the first term gives \((\hbar^2/m_z)\psi_i'\psi_i''=-2(E_i+q\phi)\psi_i\psi_i'\) by Schrödinger's equation. This cancels the term from \((\psi_i^2)'\), leaving

\[
P'=q n\phi' .
\]

Poisson's equation gives \(qn=qN+\epsilon_s\phi''\). Integrating from the wall to neutral bulk, where \(\phi'=0\) and \(P\) equals the bulk pressure \(p_b\),

\[
p_b-P(0)=qN[\phi_b-\phi(0)]-\frac{\epsilon_s}{2}\phi'(0)^2
=-qNS-\frac{Q^2}{2\epsilon_s}.
\]

Therefore

\[
S=-\frac{Q^2}{2q\epsilon_sN}-\frac{p_b-P(0)}{qN}.
\]

Well into depletion, but before inversion, few electrons reach the wall and \(P(0)\) is negligible. In the example \(p_b/(qN)=26.3\) mV, slightly above \(U=25.9\) mV because the electrons are weakly degenerate. At \(Q=-0.60\) µC/cm² the law and the self-consistent solution both give \(S=-0.4280\) V.

Set \(A=q\epsilon_sN\). Without the wall pressure,

\[
V_G-V_{FB}+\frac{p_b}{qN}=-\frac{Q^2}{2A}+\frac{Qt}{\epsilon_{ox}},
\qquad
\frac1C=\frac{t}{\epsilon_{ox}}-\frac QA .
\]

Squaring the second relation and using the first to eliminate \(Q\),

\[
\frac1{C^2}=\frac{t^2}{\epsilon_{ox}^2}
-\frac2A\left(\frac{Qt}{\epsilon_{ox}}-\frac{Q^2}{2A}\right)
=\frac{t^2}{\epsilon_{ox}^2}
-\frac2A\left(V_G-V_{FB}+\frac{p_b}{qN}\right).
\]

This is a straight line in \(V_G\). Its slope determines \(N\). Its intercept determines one combination of the other two parameters:

\[
V_{FB}+\frac{q\epsilon_sN t^2}{2\epsilon_{ox}^2}=\text{constant}.
\]

At fixed \(N\), a change \(\delta\ln t\) is hidden by \(\delta V_{FB}=-(q\epsilon_sNt^2/\epsilon_{ox}^2)\,\delta\ln t\). In scaled parameters the invisible direction is \((1,0,-1.454)\) for the example. This degeneracy holds for finite changes as well, as long as \(P(0)\) can be neglected.

For instance, raise \(t\) from 1.0 to 1.2 nm. The required voltage change is

\[
-\frac{1.454\times25.85\ \mathrm{mV}}2\,(1.2^2-1)=-8.3\ \mathrm{mV},
\]

so \(V_{FB}\) becomes 0.0917 V. Between 0.67 and 0.42 V below flat band, the capacitance then changes by at most 0.05%. Without the compensating voltage it changes by up to 1.0%. A 20% thickness error is thus hidden below the 0.2% noise of a single point.

The singular values in this window are 1234, 17.1 and 0.30. The last vector is \((-0.531,0.003,0.847)\), and its overlap with the normalized prediction is 0.9991. The formal standard deviation along it is 3.3 units, so thickness and flat-band voltage cannot be separated.

The smallest singular value is not zero because the depletion law is approximate. Differentiating the force balance twice shows that the curvature of \(S\), divided by that of the parabola, is \(1-\epsilon_s\partial_Q^2P(0)\). Direct solutions give 0.991 at 0.42 V below flat band, but 0.939 at 0.30 V below. Electrons reaching the wall therefore weaken the degeneracy as flat band is approached.

## Accumulation: a well-determined oxide, but not a complete fit

In strong accumulation \(\phi(0)\), measured from the Fermi energy, is set mainly by the large surface charge, and the donors matter little at fixed \(Q\). Since \(S=\phi(0)-\phi_b\), the expected limit is

\[
S_N\longrightarrow-\frac{d\phi_b}{d\ln N}.
\]

For nondegenerate electrons \(N=N_ce^{\phi_b/U}\), so the limit is \(-U\). Fermi statistics change it to \(-1.035U\) here. The computed \(S_N\) is \(-0.509U\) at 0.4 µC/cm² and \(-0.905U\) at 2.5 µC/cm². The approach is slow: the second value is still 13% short of the limit in magnitude.

In the limit, \(\delta V_{FB}=(d\phi_b/d\ln N)\,\delta\ln N\) leaves \(G\) unchanged. Physically, \(V_{FB}-\phi_b\) fixes the gate work function relative to the silicon band edge when there is no fixed charge. In this limit \(G\) depends on \(N\) and \(V_{FB}\) only through this alignment.

It would be wrong to infer that this limiting direction must be the weakest one in a finite window. Between 0.5 and 1.2 V above flat band, the singular values are 1989, 12.4 and 0.20. The first vector is almost pure thickness, with component 0.9999. The last is \((-0.0007,0.369,0.930)\), which has \(\delta(V_{FB}/U)/\delta\ln N=2.5\), not 1.035. The alignment \(V_{FB}-\phi_b\) therefore changes along the weak direction. Its formal uncertainty is \((0.930-1.035\times0.369)/0.203\times25.85\ \mathrm{mV}\approx70\) mV, so this window does not fix it either.

The invisibility criterion explains the difference. It allows \(\delta G=a/C\), not just \(\delta G=0\). Capacitance rises from 2.347 to 2.554 µF/cm² between \(V_G=0.67\) and 1.30 V, so an invisible \(\delta G\) must fall by 8%. A positive voltage shift supplies a constant; a positive doping change subtracts a part that grows as \(|S_N|\) grows. The small negative thickness component adds to the fall.

A stiff direction close to one parameter does not by itself give that parameter's uncertainty. For thickness,

\[
\sigma_{\ln t}\approx\left[
\left(\frac{0.9999}{1989}\right)^2+
\left(\frac{0.0117}{12.35}\right)^2+
\left(\frac{0.0007}{0.203}\right)^2\right]^{1/2}
\approx0.004 .
\]

The last term dominates although its vector component is tiny. It comes from a direction whose formal uncertainty, 4.9 units, lies outside the linear range. The resulting 0.4% is therefore only a rough guide to the thickness uncertainty, not a confidence interval, while \(N\) and \(V_{FB}\) are left undetermined.

## The repaired scheme: fit across flat band

Depletion fixes the doping and one intercept; accumulation fixes the thickness. The intercept then yields \(V_{FB}\), and the curved region near flat band adds information. A fit from \(-0.45\) to 1.30 V has singular values 1566, 609 and 27.2. The weakest vector is mainly \(V_{FB}\), with component 0.996, and its contribution to the uncertainty is

\[
\frac{0.996}{27.15}\times25.85\ \mathrm{mV}=0.95\ \mathrm{mV}.
\]

All three directions now have standard deviations below 0.04 units, within the reach of a linear estimate. The predicted uncertainties are 0.76 pm in \(t\), 0.37% in \(N\) and 0.95 mV in \(V_{FB}\). The scatter of 120 complete nonlinear fits with fresh noise is 0.83 pm, 0.36% and 0.90 mV.

One noisy curve, fitted from a start at 1.3 nm, \(4.05\times10^{18}\) cm\(^{-3}\) and 0.15 V, gives

\[
t=1.0016\ \mathrm{nm},\quad
N=2.691\times10^{18}\ \mathrm{cm^{-3}},\quad
V_{FB}=0.0992\ \mathrm{V}.
\]

The errors are \(2.1\), \(-0.9\) and \(-0.8\) predicted standard deviations. The sum of squared residuals is 14.0 for 23 degrees of freedom, about 1.3 standard deviations below its mean.

For use on data, the fit should be followed by the decomposition at the fitted point. Each \(1/s_k\) is compared with the largest displacement along \(v_k\) that the application can tolerate. If it is larger, the fit needs more information: a wider voltage range, lower noise or more measurements, or independent knowledge of a parameter that has a large component in \(v_k\). Freezing a parameter at a guessed value does not always steady the fit enough. Freezing \(N\) in the depletion window, for example, still leaves \(t\) and \(V_{FB}\) inseparable. Freezing can also transfer the error of the guess to the other parameters.

## What the precision means for a real gate stack

An equivalent thickness near 1 nm is representative of scaled high-k gates. The chosen doping is high for a test capacitor, and 0.2% independent noise is favourable when leakage and series resistance are present. The picometre uncertainty is statistical and conditional on the model; it is not an accuracy of the physical thickness. The hard wall, the effective masses and the full ionization of the donors are approximations for a real capacitor, and the errors they cause are not included in the quoted uncertainties. Full ionization is a coarse one at this doping. In the neutral bulk only about 60–75% of shallow donors are ionized at 300 K, depending on how far the donor level is lowered near the metal-insulator transition. This moves \(\phi_b\) down by roughly 8–14 mV, some ten times the statistical uncertainty of \(V_{FB}\).

Interface traps break the model most directly in depletion. Take a round density of \(10^{12}\) cm\(^{-2}\) eV\(^{-1}\), with traps that follow the slow bias sweep but not the measuring signal. Their charge per volt of surface potential is \(qD_{it}=0.16\) µF/cm². A surface-potential change of 0.43 V stores about 0.07 µC/cm², and the extra oxide drop is \(0.07/3.45\approx0.02\) V. This distortion of the voltage axis is some twenty times the statistical uncertainty of \(V_{FB}\). It is not simply an error of \(V_{FB}\). The traps stretch the depletion part of the voltage axis by a fraction of order \(qD_{it}t/\epsilon_{ox}=0.16/3.45\approx0.05\), which flattens the slope of \(1/C^2\). A fit without traps absorbs this mainly as an overestimate of \(N\) by some 4–5%, more than ten times its statistical uncertainty, and partly in \(V_{FB}\), while the residuals can remain small. Traps that also follow the measuring signal add capacitance. In either case trap parameters must enter \(G\) or the measured response, and the singular values must be computed again, since the new columns may be nearly parallel to the old ones.

The numerical output below lists the computed values.

## Calculated quantities

```
temperature = 300 K; kT/q = 25.852 mV
masses: longitudinal 0.916, transverse 0.190 m_e
relative permittivity: Si 11.7, oxide 3.9
true t = 1.000 nm; N = 2.700e18 cm^-3; V_FB = 0.100 V
reference N = 3.000e18 cm^-3; noise = 0.20 %
gate window = -0.45 to 1.30 V; points = 26
oxide capacitance = 3.4531 uF/cm^2
direct C at V_G=-0.45 V: 0.6427 uF/cm^2
direct C at V_G=0.11 V: 1.5482 uF/cm^2
direct C at V_G=0.67 V: 2.3472 uF/cm^2
direct C at V_G=1.30 V: 2.5542 uF/cm^2
apparent thickness at top voltage = 1.3519 nm
quantum surface potential at Q=0 = 21.808 mV
largest table/direct C difference = 0.0016 %
top-voltage C change on finer grid = 0.0616 %
bulk potential: solver plateau -59.035, Fermi integral -58.987 mV
far-wall potential minus bulk = -10.838 mV
largest depletion-law error over table dopings = 0.0375 mV
depletion psi at Q=-0.60 uC/cm^2: solver -0.42798, law -0.42797 V
bulk pressure/(qN) = 26.302 mV
curvature/parabola at V_G-V_FB=-0.30 V: direct 0.93929, table 0.93993
curvature/parabola at V_G-V_FB=-0.42 V: direct 0.99149, table 0.99165
largest Jacobian difference = 4.94e-10 (dimensionless)
start: t=1.30000 nm, N=4.04958e18 cm^-3, V_FB=0.15000 V
clean fit: t=1.00000 nm, N=2.69997e18 cm^-3, V_FB=0.10000 V
noisy fit: t=1.00157 nm, N=2.69123e18 cm^-3, V_FB=0.09920 V
noisy-fit chi-squared = 14.03; degrees of freedom = 23
predicted std: t=0.763 pm, N=0.369 %, V_FB=0.948 mV
120-fit std: t=0.828 pm, N=0.359 %, V_FB=0.903 mV
full window: -0.45 to 1.30 V
  s1=1566, std=0.0006386, v=(0.9955, -0.0928, 0.0191)
  s2=609.3, std=0.001641, v=(0.0942, 0.9916, -0.0885)
  s3=27.15, std=0.03683, v=(-0.0107, 0.0899, 0.9959)
depletion window: -0.57 to -0.32 V
  s1=1234, std=0.0008101, v=(-0.0742, 0.9960, -0.0505)
  s2=17.06, std=0.05862, v=(0.8440, 0.0897, 0.5288)
  s3=0.2991, std=3.343, v=(-0.5312, 0.0034, 0.8472)
accumulation window: 0.60 to 1.30 V
  s1=1989, std=0.0005027, v=(0.9999, -0.0107, 0.0049)
  s2=12.35, std=0.08096, v=(0.0117, 0.9295, -0.3686)
  s3=0.203, std=4.926, v=(-0.0007, 0.3686, 0.9296)
depletion null law: (1, 0, -1.4537); overlap = 0.999092
moved t = 1.20 nm; compensated V_FB = 0.09173 V
largest C change: compensated 0.0518 %, uncompensated 1.0230 %
dS/dlnN at Q=0.40 uC/cm^2 = -0.5091 kT/q
dS/dlnN at Q=2.50 uC/cm^2 = -0.9045 kT/q
accumulation limit of dS/dlnN = -1.0348 kT/q
```
